How much arsenic does a Pd₂Si front push ahead of itself, and when is the pile-up steady?

QUESTION

A palladium film reacts with n-type silicon to form Pd₂Si, and the flat silicide/silicon interface moves into the silicon. The silicon is uniformly doped with arsenic at C₀ = 10¹⁹ cm⁻³. The interface consumes silicon at a constant speed v = 0.1 nm/s, and the reaction stops once s = 60 nm of silicon has been consumed.

I treat this as a model contact with these assumed parameters:

• The effective diffusivity of arsenic in the silicon during the reaction is D = 0.5 nm²/s.
• At the interface, the arsenic concentration in the new silicide is m = 0.05 times that in the adjoining silicon. Each concentration is counted per volume of its own material.
• Each nanometre of consumed silicon becomes r = 2 nm of silicide.
• Arsenic that has entered the silicide stays where it is.

My questions:

(a) What is the steady arsenic profile ahead of the front? What are its peak concentration and its piled-up dose?

(b) Is the profile steady after 60 nm? If not, at what advance does the interface concentration reach 95 % of its steady value?

(c) Suppose a longer reaction does reach the steady profile, and the contact is then cooled to 300 K with the profile unchanged. How wide is the depletion layer in the silicon, compared with that for uniform doping C₀? I assume a potential drop of ψ = 0.6 V across the layer in both cases. For silicon I have the static dielectric constant εᵣ = 11.7 at 300 K (compiled value, Ioffe Institute).

ANSWER

In your model the steady pile-up has a peak of 1.00 × 10²⁰ cm⁻³, a decay length of 5.00 nm and an excess dose of 4.50 × 10¹³ cm⁻². After 60 nm the interface concentration is at 72.8 % of the steady value, so the steady formula overstates it. The 95 % mark comes at 154 nm of consumed silicon. With the steady profile, the depletion layer shrinks from 8.81 nm to 3.37 nm.

1. The segregation coefficient that belongs in the balance

Let z be the distance from the interface into the silicon, so that z = 0 moves with the front. Take the silicon as deep enough to be treated as semi-infinite, with C → C₀ far ahead. Let all the arsenic in the silicon be mobile with the same constant D, and let its flux relative to the silicon be −D ∂C/∂z.

During a time dt the front consumes a silicon thickness v dt. Per unit area this slice holds C(0) v dt arsenic atoms. The silicide made from it has thickness r v dt and concentration m C(0), so it keeps r m C(0) v dt atoms. The fraction kept is therefore

k = r m = 2 × 0.05 = 0.100.

This k is the ratio C(silicide)/C(Si) when the silicide concentration is counted per volume of the silicon it replaced. Using m in place of k would leave out the volume change and would raise the calculated steady peak by the factor r.

The rejected atoms must diffuse into the silicon:

−D ∂C/∂z = (1 − k) v C at z = 0.    (1)

For k < 1 the right-hand side is positive, so the concentration falls with distance from the front. That is the snowplough. The condition concerns k, not m: a silicide with m < 1 but r m > 1 would take up more arsenic than its silicon brought in, and would deplete the silicon ahead.

2. The steady profile: part (a)

In coordinates that move with the front, the silicon approaches the interface at speed v. Fick's second law becomes

∂C/∂t = D ∂²C/∂z² + v ∂C/∂z.    (2)

In the steady state the left-hand side is zero. The general solution is C = A + B exp(−v z/D), and the condition far ahead gives A = C₀. Inserting this into (1) gives

v B = (1 − k) v (C₀ + B), so B = C₀ (1 − k)/k.

Hence

C(z) = C₀ [1 + ((1 − k)/k) exp(−z/ℓ)], with ℓ = D/v.    (3)

The decay length is

ℓ = (0.5 nm²/s)/(0.1 nm/s) = 5.00 nm.

The peak lies at the interface:

C(0) = C₀/k = (10¹⁹ cm⁻³)/0.100 = 1.00 × 10²⁰ cm⁻³.

The piled-up dose is the integral of C − C₀ over the silicon:

Q∞ = C₀ ((1 − k)/k) ℓ = C₀ (1 − k) D/(k v)
= (10¹⁹ cm⁻³) × 9.00 × (5.00 × 10⁻⁷ cm)
= 4.50 × 10¹³ cm⁻².

The silicide side provides a check. In the steady state its concentration is m C₀/k = C₀/r = 5.00 × 10¹⁸ cm⁻³. Multiplied by the r nanometres of silicide made per nanometre of silicon, this returns C₀. The silicide then keeps as much arsenic as undisturbed silicon supplies, and the pile-up has stopped growing.

Equation (3) also separates the roles of the parameters. At fixed k and D, doubling v halves both ℓ and Q∞ but leaves the steady peak at C₀/k.

3. How far the front must travel: an estimate from the dose

Let Q be the excess dose at any moment, that is, the integral of C − C₀ from z = 0 to ∞. Integrating (2) over z and using (1) gives

dQ/dt = −D ∂C/∂z|₀ + v [C₀ − C(0)] = v [C₀ − k C(0)].

With the advance s = v t this becomes

dQ/ds = C₀ − k C(0).    (4)

At the start C(0) = C₀, so the dose grows at the rate (1 − k) C₀ per unit advance. Dividing the steady dose by this initial rate gives a build-up distance:

Q∞/[(1 − k) C₀] = ℓ/k = D/(k v) = 50.0 nm.

This is longer than the decay length ℓ by the factor 1/k. Your advance of 60 nm is many decay lengths but little more than one build-up distance, so part (b) needs the time-dependent solution.

4. The transient at the interface: part (b)

Use the scaled quantities u = C/C₀, ξ = z/ℓ and τ = s/ℓ. Equations (2) and (1) become

∂u/∂τ = ∂²u/∂ξ² + ∂u/∂ξ, with ∂u/∂ξ = −(1 − k) u at ξ = 0,

and u = 1 everywhere at τ = 0. Take the Laplace transform U(ξ, p) = ∫₀^∞ u exp(−pτ) dτ. It obeys

p U − 1 = U″ + U′.

The solution that stays bounded far ahead is

U = 1/p + b exp(−qξ), with q = ½ + √(p + ¼).

This q satisfies q(q − 1) = p. The interface condition gives b = (1 − k)/[p (q − 1 + k)]. At ξ = 0 the two terms combine to

U(0, p) = q/[p (q − 1 + k)] = 1/[(q − 1)(q − 1 + k)]
= (1/k) [1/(q − 1) − 1/(q − 1 + k)].

Both fractions have the form 1/(√P + a) with P = p + ¼. The first has a = −½ and the second has a = k − ½. The inverse transform of 1/(√P + a) with respect to P is

1/√(πτ) − a exp(a²τ) erfc(a√τ),

and the shift from P to p multiplies it by exp(−τ/4). The 1/√(πτ) parts cancel in the difference, which leaves

u(0, τ) = (1/k) { ½ erfc(−½√τ) + (k − ½) exp[−k(1 − k)τ] erfc[(k − ½)√τ] }.    (5)

At τ = 0 this gives u = 1, as it must. For τ → ∞ it gives u = 1/k, the steady peak.

The distance from the steady state is measured by the shortfall f = 1 − k u(0, τ):

f(τ) = ½ erfc(½√τ) + (½ − k) exp[−k(1 − k)τ] erfc[−(½ − k)√τ].    (6)

By (4), dQ/ds = C₀ f, so the dose after an advance s is

Q(s) = C₀ ℓ ∫₀^(s/ℓ) f(τ) dτ.    (7)

For your case τ = (60 nm)/(5.00 nm) = 12.0. Equations (5) and (7), with the integral done numerically, give these values at several advances:

s = 5 nm: C(0) = 2.38 × 10¹⁹ cm⁻³, Q = 4.07 × 10¹² cm⁻²
s = 20 nm: C(0) = 4.35 × 10¹⁹ cm⁻³, Q = 1.39 × 10¹³ cm⁻²
s = 60 nm: C(0) = 7.28 × 10¹⁹ cm⁻³, Q = 2.99 × 10¹³ cm⁻²
s = 150 nm: C(0) = 9.46 × 10¹⁹ cm⁻³, Q = 4.20 × 10¹³ cm⁻²
s = 300 nm: C(0) = 9.96 × 10¹⁹ cm⁻³, Q = 4.48 × 10¹³ cm⁻²
steady: C(0) = 1.00 × 10²⁰ cm⁻³, Q = 4.50 × 10¹³ cm⁻²

When your reaction stops at 60 nm, the interface concentration is 72.8 % of its steady value and the dose is 66.4 % of the steady dose. The profile is not yet steady.

The arsenic budget at this point is as follows. The consumed silicon held C₀ s = 6.00 × 10¹³ cm⁻². Of this, 2.99 × 10¹³ cm⁻² is the excess ahead of the front, and the remaining 3.01 × 10¹³ cm⁻² is in the silicide. The silicide is r s = 120 nm thick, so its mean arsenic concentration is 2.51 × 10¹⁸ cm⁻³, below the steady value C₀/r found in section 2.

Now for the advance at which a fraction η = 95 % of the steady peak is reached. Setting f = 1 − η in (6) and solving numerically gives τ = 30.8, so

s = τ ℓ = 30.8 × 5.00 nm = 154 nm.

The late stage of (6) shows where this distance comes from. For k < ½ the second erfc tends to 2. The first term falls off at least as fast as exp(−τ/4), which is faster than exp[−k(1 − k)τ] because k(1 − k) < ¼. What remains is

f ≈ (1 − 2k) exp[−k(1 − k) s/ℓ] for large s/ℓ.    (8)

The shortfall thus falls by a factor e for each further advance of ℓ/[k(1 − k)] = 55.6 nm. For small k this distance tends to ℓ/k = D/(k v), the build-up distance of section 3. Solving (8) for s gives

s ≈ ℓ ln[(1 − 2k)/(1 − η)]/[k(1 − k)] = 154 nm,

which agrees with the numerical solution of (6) to better than one part in a thousand.

5. The depletion layer: part (c)

Now take the steady profile (3), unchanged by cooling. Assume that every arsenic atom in the silicon is an ionised donor. In the depletion approximation the charge density is e C(z) for 0 < z < W, and the silicon beyond W is neutral. With ε = εᵣε₀, Gauss's law gives the magnitude of the field at z as (e/ε) times the integral of C from z to W. Integrating the field over the layer gives the potential drop

ψ = (e/ε) ∫₀^W z C(z) dz.    (9)

For uniform doping C₀ this reduces to ψ = e C₀ W₀²/(2ε), so

W₀ = √[2εψ/(e C₀)] = 8.81 nm.

For the piled-up profile, insert (3) into (9) and write w = W/ℓ. The integral of z exp(−z/ℓ) from 0 to W is ℓ² [1 − (1 + w) exp(−w)]. Dividing by e C₀ ℓ²/ε gives the dimensionless equation

w²/2 + ((1 − k)/k) [1 − (1 + w) exp(−w)] = εψ/(e C₀ ℓ²) = W₀²/(2ℓ²).

The right-hand side is (8.81 nm)²/[2 (5.00 nm)²] = 1.55. The left-hand side increases with w, so there is one positive root, w = 0.675. Hence

W = w ℓ = 0.675 × 5.00 nm = 3.37 nm.

The concentration lies between C₀ and C₀/k throughout the layer, so W must lie between the widths for these two uniform dopings, √k W₀ = 2.79 nm and W₀ = 8.81 nm. It does. At the same potential drop, the pile-up narrows the depletion layer by a factor of 2.61.

6. Results

(a) C(z) = C₀ [1 + ((1 − k)/k) exp(−v z/D)] with k = r m = 0.100. The peak is 1.00 × 10²⁰ cm⁻³ and the piled-up dose is 4.50 × 10¹³ cm⁻².

(b) After 60 nm the profile is not steady: C(0) = 7.28 × 10¹⁹ cm⁻³. The interface concentration reaches 95 % of its steady value after 154 nm of consumed silicon.

(c) With the steady profile the depletion layer is 3.37 nm wide, against 8.81 nm for uniform doping.

These numbers belong to the model contact with its assumed D, m, r and ψ. The formulas for the arsenic profile hold for a flat front at constant speed, constant D and k, deep silicon that is uniformly doped at the start, and arsenic that does not move once it is in the silicide.